Question: How can formation entropies differ when the formation free energies agree?

I am studying a Schottky pair in KCl at 900 K. I am told that its formation free energy is the same number at constant pressure and at constant volume. I am also told that the formation entropy is not the same, and neither is the formation energy. But the entropy is minus the temperature derivative of the free energy, so how can equal functions have different derivatives? And which of the two cases do I have if I keep the lattice parameter fixed when I make the vacancies?

Answer:

The two free energies are equal at one state of the crystal, but their temperature derivatives are taken along different paths: one at fixed pressure, the other at fixed volume. Along the first path the crystal expands, and that adds a term to the entropy. Fixing the lattice parameter is a third case, because a Schottky pair adds lattice sites.

1. PREMISES AND DEFINITIONS

Take N formula units of KCl in a periodic cell, so that there is no surface. The cell stays cubic and the stress is hydrostatic. Compare two crystals with the same ions:

• Perfect crystal: N formula units on N pairs of sites, Helmholtz free energy F₀(V,T).
• Defective crystal: N formula units on N+1 pairs of sites, with one K vacancy and one Cl vacancy far apart on fixed sites, Helmholtz free energy F₁(V,T).

Since the vacancies sit on fixed sites, the configurational entropy of placing them is left out of every quantity below. "One defect" means one Schottky pair.

The constant-volume parameters compare the crystals at equal V and T:

fᵥ = F₁(V,T) − F₀(V,T)
sᵥ = S₁(V,T) − S₀(V,T) = −(∂fᵥ/∂T) at constant V
uᵥ = fᵥ + T sᵥ

The constant-pressure parameters compare them at equal P and T. Let V₀ and V₁ be the volumes of the perfect and the defective crystal at that P and T. Then

gₚ = G₁(P,T) − G₀(P,T), with G = F + PV
sₚ = S₁(V₁,T) − S₀(V₀,T)
hₚ = gₚ + T sₚ
vₚ = V₁ − V₀

The limit of a large crystal is N → ∞ at fixed volume per formula unit w = V/N. I assume that F₀ = N φ(w,T), that fᵥ tends to a finite function of w and T, that both are smooth, with the derivatives converging too, and that the bulk modulus is positive.

A prime denotes ∂/∂V at constant T and N. Each prime brings a factor 1/N, because ∂/∂V = (1/N) ∂/∂w. Hence

F₀′ is of order 1, F₀″ of order 1/N, F₀‴ of order 1/N²,
fᵥ′ is of order 1/N, fᵥ″ of order 1/N².

2. TWO PROPERTIES OF THE PERFECT CRYSTAL

With P = −F₀′, the isothermal bulk modulus is B = −V(∂P/∂V) at constant T, so

F₀″ = B/V.   (1)

The volume expansivity is α = (1/V)(∂V/∂T) at constant P. A Maxwell relation gives (∂S₀/∂V) at constant T as (∂P/∂T) at constant V. The cyclic rule for P, V and T turns the latter into −(∂P/∂V)(∂V/∂T) = (B/V)(αV). Therefore

(∂S₀/∂V) at constant T = αB.   (2)

This derivative is of order 1. A volume change of atomic size therefore changes the entropy of the whole crystal by a finite amount, however large N is.

3. THE FORMATION VOLUME

At pressure P the defective crystal satisfies F₁′(V₁) = −P. Put V₁ = V₀ + δ and F₁ = F₀ + fᵥ, and expand about V₀ for bounded δ:

−P + (B/V₀) δ + fᵥ′(V₀) + O(1/N²) = −P.

The two terms that remain after cancelling −P are of order 1/N. Multiplying by N leaves a linear equation for δ with the positive coefficient B/w, plus a remainder that vanishes as N → ∞. Its root gives

vₚ = −(V/B)(∂fᵥ/∂V) at constant T.   (3)

Here and below, α, B and V belong to the perfect crystal at the chosen P and T. Although fᵥ′ vanishes as 1/N, the factor V grows as N, so vₚ is finite.

4. THE FREE ENERGIES AGREE

Write out the Gibbs energy difference:

gₚ = [F₀(V₀+δ) − F₀(V₀) + Pδ] + fᵥ(V₀+δ).

In the bracket the first-order term is (F₀′ + P)δ, which is zero at V₀. By (1), the second-order term is ½(B/V₀)δ². In the last term, fᵥ(V₀+δ) = fᵥ(V₀) + fᵥ′δ + O(1/N²), and (3) gives fᵥ′ = −Bvₚ/V₀. With δ = vₚ + O(1/N), the sum is

gₚ = fᵥ + ½Bvₚ²/V₀ − Bvₚ²/V₀ + O(1/N²)
  = fᵥ − Bvₚ²/(2V₀) + O(1/N²).

The correction falls as 1/N, so for one defect in a large crystal

gₚ(P,T) = fᵥ(V₀(P,T),T).   (4)

The arguments matter: fᵥ is evaluated at the volume that the perfect crystal has at P and T.

5. THE ENTROPIES DIFFER

Insert S₁(V₀,T) between the two entropies:

sₚ = [S₁(V₀,T) − S₀(V₀,T)] + [S₁(V₁,T) − S₁(V₀,T)].

The first bracket is sᵥ. In the second, S₁′ = S₀′ + sᵥ′, where S₀′ = αB by (2) and sᵥ′ is of order 1/N. The second bracket therefore tends to αBvₚ, and

sₚ = sᵥ + αBvₚ.   (5)

The same result follows from (4), and this resolves your puzzle. Differentiate (4) at constant P. The right side depends on T both directly and through V₀:

−sₚ = (∂fᵥ/∂T at constant V) + (∂fᵥ/∂V at constant T)(∂V₀/∂T at constant P)
  = −sᵥ + (−Bvₚ/V)(αV)
  = −sᵥ − αBvₚ.

So the equal free energies have different temperature derivatives because different variables are held fixed.

6. THE ENTHALPY AND THE ENERGY

From hₚ = gₚ + T sₚ, with (4) and (5),

hₚ = fᵥ + T sᵥ + TαBvₚ = uᵥ + TαBvₚ.   (6)

A direct count confirms this. Since U = F + TS, (∂U₀/∂V) at constant T is −P + TαB. Letting the defective crystal go from V₀ to V₁ thus adds (TαB − P)vₚ to its energy, and the PV term of the enthalpy adds Pvₚ. The pressure cancels, so (6) holds at any P for which the premises hold.

In gₚ = hₚ − T sₚ the extra terms TαBvₚ cancel, which is why the free energy does not show them.

7. FIXED LATTICE PARAMETER IS A THIRD CASE

The defective crystal has N+1 pairs of sites for N formula units. If the lattice parameter keeps its perfect-crystal value, the volume is not V₀ but V₀ + Ω, where Ω = V₀/N is the volume of one formula unit. Define

fₐ = F₁(V₀+Ω,T) − F₀(V₀,T),

and sₐ and uₐ in the same way. In a supercell with M = N+1 pairs of sites, fₐ is the free energy of the defective cell minus (M−1)/M times that of the perfect cell of equal size, because F₀ is proportional to the number of formula units at fixed w.

Moving the defective crystal from V₀ to V₀ + Ω changes F by −PΩ, S by αBΩ and U by (TαB − P)Ω in the limit of large N. Hence

fₐ = fᵥ − PΩ
sₐ = sᵥ + αBΩ
uₐ = uᵥ + (TαB − P)Ω.   (7)

These are the site-creation terms. Eliminating the constant-volume quantities with (4), (5) and (6) gives

gₚ = fₐ + PΩ
sₚ = sₐ + αB(vₚ − Ω)
hₚ = uₐ + TαB(vₚ − Ω) + PΩ.   (8)

The difference vₚ − Ω is the relaxation volume: the change of volume when the defective crystal is released from the fixed lattice parameter to the pressure P. At P = 0 all three free energies agree, while the three entropies differ unless αB, or the volume that multiplies it, is zero.

8. NUMERICAL ILLUSTRATION: A MODEL OF KCl AT 900 K AND P = 0

The compiled lattice constant is a = 6.29 Å at 300 K (listed by Wikipedia). The compiled bulk modulus is 18.2 GPa (Toher 2017, mostly room temperature), and the model adopts it as the isothermal B at 900 K. The other inputs are assumed parameters of the model:

α = 1.2 × 10⁻⁴ K⁻¹, independent of temperature
vₚ = 1.5 Ω
uₐ = 2.1 eV
sₐ = 4 k, with k the Boltzmann constant

The rock-salt cube holds four formula units. Integrating the definition of α at P = 0 from 300 K to 900 K gives

Ω = (a³/4) exp[α(T − 300 K)] = 66.9 Å³
vₚ = 100 Å³
αB = 2.18 MPa/K.

The entropy terms are αBΩ = 10.6 k and αBvₚ = 15.9 k. Multiplied by T, they become energies of 0.820 eV and 1.23 eV. Equations (7) and (8) then give:

Constant volume: uᵥ = 1.28 eV, sᵥ = −6.58 k, fᵥ = 1.79 eV
Constant lattice parameter: uₐ = 2.1 eV, sₐ = 4 k, fₐ = 1.79 eV
Constant pressure: hₚ = 2.51 eV, sₚ = 9.29 k, gₚ = 1.79 eV

The last column is the same in all three rows, as it must be at P = 0. The constant-volume entropy of this model is negative, because αBΩ exceeds sₐ: returning the crystal with its extra pair of sites to the original volume compresses it and removes more entropy than the vacancies added at fixed lattice parameter. An energy from one row must therefore be combined with the entropy from the same row.